# How deep can a blind via be for 90 percent electroless uniformity?: verification in Python

```python
"""
Result under test: in a blind cylindrical via with first-order sidewall
deposition, an inert base and a nearly uniform concentration over each
cross-section, the bottom/mouth rate ratio is 1/cosh(m L),
m = sqrt(4 k/(D d)), so the ratio exceeds 0.9 for
    L < L_max = 0.5*sqrt(D d/k)*arccosh(1/0.9).
d: diameter, a = d/2: radius, L: depth, D: diffusivity of the metal ion,
k: surface rate constant.  Internal units: micrometre, second, mol/L.
"""
import numpy as np
from scipy import constants
from scipy.integrate import solve_bvp, solve_ivp
from scipy.optimize import brentq
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import spsolve

TARGET = 0.9

# Rough typical values for a slow electroless copper seed bath
diameter = 2.0              # um
flat_rate_nm_min = 10.0     # nm/min
copper = 0.04               # mol/L
D_cm2 = 5e-6                # cm2/s, complexed copper
molar_mass, density = 63.546, 8.96      # g/mol, g/cm3
D = D_cm2 * 1e8             # um2/s
radius = diameter / 2

flat_flux = flat_rate_nm_min * 1e-7 / 60 * density / molar_mass  # mol/cm2/s
k_cm = flat_flux / (copper * 1e-3)                               # cm/s
k = k_cm * 1e4                                                   # um/s


def depth_limit(d, extra_length=0.0):
    """Limiting depth; extra_length is a lumped end effect (um)."""
    m = np.sqrt(4 * k / (D * d))
    eps = m * extra_length
    return (np.arccosh(1 / (TARGET * np.sqrt(1 - eps**2)))
            - np.arctanh(eps)) / m


def via_2d(depth, d, base_plates=False, mouth_length=0.0, nr=12, nz=140):
    """Finite-volume axisymmetric diffusion; returns wall profile and foot."""
    a = d / 2
    dr, dz = a / nr, depth / nz
    faces = np.linspace(0, a, nr + 1)
    area = np.pi * (faces[1:]**2 - faces[:-1]**2)
    g = 2 * np.pi * faces[1:-1] * D / dr
    diag_r = np.zeros(nr)
    diag_r[:-1] += g
    diag_r[1:] += g
    diag_r[-1] += 2 * np.pi * a * k / (1 + k * dr / (2 * D))
    radial = diags([-g, diag_r, -g], [-1, 0, 1])
    h = np.full(nz - 1, D / dz)
    diag_z = np.zeros(nz)
    diag_z[:-1] += h
    diag_z[1:] += h
    mouth = D / (dz / 2 + mouth_length)
    diag_z[0] += mouth
    if base_plates:
        diag_z[-1] += k / (1 + k * dz / (2 * D))
    axial = diags([-h, diag_z, -h], [-1, 0, 1])
    matrix = kron(identity(nz), radial * dz) + kron(axial, diags([area], [0]))
    rhs = np.zeros(nz * nr)
    rhs[:nr] = area * mouth
    conc = spsolve(matrix.tocsc(), rhs).reshape(nz, nr)
    wall = conc[:, -1] / (1 + k * dr / (2 * D))
    foot = wall[-1]
    if base_plates:
        foot = foot / (1 + k * dz / (2 * D))
    return wall, foot


def depth_2d(d, guess, **options):
    return brentq(lambda x: via_2d(x, d, **options)[1] - TARGET,
                  0.5 * guess, 1.6 * guess, xtol=1e-5)


# --- limiting depth against the two-dimensional solution ---
m = np.sqrt(4 * k / (D * diameter))
phi = np.arccosh(1 / TARGET)
L_max = depth_limit(diameter)
worst = 0.0
for d in (1.0, 2.0, 10.0):
    for plates, extra in ((False, 0.0), (True, d / 4)):
        formula = depth_limit(d, extra)
        numeric = depth_2d(d, formula, base_plates=plates)
        worst = max(worst, abs(numeric / formula - 1))
# tolerance: radial gradients of order k a/D are absent from the formula
assert worst < 0.015
L_2d = depth_2d(diameter, L_max)
assert abs(L_2d / L_max - 1) < 0.005
L_base = depth_limit(diameter, radius / 2)
L_access = depth_limit(diameter, radius)
L_access_2d = depth_2d(diameter, L_access, mouth_length=radius)
assert abs(L_access_2d / L_access - 1) < 0.005
wall, foot = via_2d(L_max, diameter)
mean_ratio = np.tanh(phi) / phi
assert abs(wall.mean() - mean_ratio) < 2e-3
foot_with_base = via_2d(L_max, diameter, base_plates=True)[1]

# --- access length outside the mouth: uniform-flux disk, unit radius ---
n = 400
h = 2 / n
x = -1 + h * (np.arange(n) + 0.5)
X, Y = np.meshgrid(x, x)
inside = X**2 + Y**2 < 1
access = [np.sum(h**2 / (2 * np.pi * np.hypot(X - p, Y)[inside]))
          for p in (0.0, 0.5, 1.0)]
assert abs(access[0] - 1) < 0.01        # grid error is of order h
assert access[0] > access[1] > access[2]


# --- other rate laws: f(u) is rate/mouth rate, u = copper/mouth copper ---
def phi_for_law(f):
    u_foot = brentq(lambda u: f(u) - TARGET, 0.3, 1.0)

    def reach(s, y):
        return y[0] - 1
    reach.terminal = True
    sol = solve_ivp(lambda s, y: [y[1], f(y[0])], (0, 5), [u_foot, 0.0],
                    events=reach, rtol=1e-10, atol=1e-12)
    return sol.t_events[0][0]


assert abs(phi_for_law(lambda u: u) - phi) < 1e-6
formaldehyde, D_form = 0.10, 1.2e-5     # mol/L, cm2/s (rough)
hydroxide, D_oh = 0.03, 5e-5            # mol/L, cm2/s (rough)
s_form = 2 * D_cm2 * copper / (D_form * formaldehyde)
s_oh = 4 * D_cm2 * copper / (D_oh * hydroxide)
phi_all = phi_for_law(
    lambda u: u * (1 - s_form * (1 - u)) * (1 - s_oh * (1 - u)))
phi_half = phi_for_law(np.sqrt)


def coupled(s, y):
    # each reactant obeys its own diffusion equation, scaled by mouth values
    rate = phi_all**2 * y[0] * y[2] * y[4]
    return np.vstack([y[1], rate, y[3], s_form * rate, y[5], s_oh * rate])


def ends(p, q):
    return np.array([p[0] - 1, p[2] - 1, p[4] - 1, q[1], q[3], q[5]])


start = np.zeros((6, 21))
start[::2] = 1
bvp = solve_bvp(coupled, ends, np.linspace(0, 1, 21), start, tol=1e-8)
assert bvp.success
u_end, f_end, o_end = bvp.y[0, -1], bvp.y[2, -1], bvp.y[4, -1]
assert abs(u_end * f_end * o_end - TARGET) < 1e-5
assert abs((1 - o_end) - s_oh * (1 - u_end)) < 1e-6

# --- sizes of further neglected effects (rough inputs) ---
layer = 50.0                            # um, stirred boundary layer
layer_drop = k * layer / D
L_layer = L_max * np.sqrt(1 - layer_drop)
film = 0.1                              # um
L_film = depth_limit(diameter - 2 * film)
T_bath, E_k, E_D = 303.0, 50e3, 20e3    # K, J/mol, J/mol
L_warm = L_max * np.exp((E_k - E_D) / (2 * constants.R)
                        * (1 / (T_bath + 10) - 1 / T_bath))
settle = L_max**2 / D
shear = 40.0                            # 1/s
peclet = shear * diameter**2 / D
D_h2, h2_sat, tension = 5e-5, 0.8, 0.07     # cm2/s, mmol/L at 1 atm, N/m
h2_via = D_cm2 / D_h2 * (1 - TARGET) * copper * 1e3
h2_layer = k_cm * layer * 1e-4 * copper * 1e3 / D_h2
h2_total = h2_sat + h2_via + h2_layer
h2_needed = h2_sat * (1 + 2 * tension / (radius * 1e-6) / constants.atm)

print(f"Via diameter: {diameter:.1f} um")
print(f"Flat-surface rate: {flat_rate_nm_min:.1f} nm/min")
print(f"Copper concentration: {copper:.3f} mol/L")
print(f"Copper diffusivity: {D_cm2:.1e} cm2/s")
print(f"Copper molar mass: {molar_mass:.3f} g/mol")
print(f"Copper density: {density:.2f} g/cm3")
print(f"Flat-surface copper flux: {flat_flux:.3e} mol/cm2/s")
print(f"Rate constant k: {k_cm:.3e} cm/s")
print(f"Radial parameter k a/D: {k * radius / D:.2e} (no unit)")
print(f"Decay constant m: {m:.5f} 1/um")
print(f"arccosh(10/9): {phi:.5f}; parabolic sqrt(2/9): {np.sqrt(2/9):.5f}")
print(f"Prefactor of sqrt(D d/k): {phi / 2:.5f} (no unit)")
print(f"L_max, formula: {L_max:.3f} um")
print(f"L_max, two-dimensional solution, uniform mouth: {L_2d:.3f} um")
print(f"Aspect ratio L_max/d: {L_max / diameter:.2f} (no unit)")
print(f"Largest formula-2D depth difference, uniform mouth: {100*worst:.2f} %")
print(f"Mean sidewall/mouth rate: {mean_ratio:.4f}; 2D {wall.mean():.4f}")
for d in (1.0, 2.0, 5.0, 10.0):
    print(f"d = {d:4.1f} um: L_max {depth_limit(d):6.2f} um, aspect "
          f"{depth_limit(d)/d:5.2f}, plating base {depth_limit(d, d/4):6.2f} um")
print(f"Plating base: depth limit {L_base:.3f} um")
print(f"Plating base at L_max: 2D rate ratio {foot_with_base:.4f}")
print(f"Access length/a at centre, half radius, rim: "
      f"{access[0]:.3f}, {access[1]:.3f}, {access[2]:.3f}")
print(f"Outer field as reference: depth limit at least {L_access:.3f} um")
print(f"Formaldehyde: {formaldehyde:.2f} mol/L, D {D_form:.1e} cm2/s")
print(f"Hydroxide: {hydroxide:.2f} mol/L, D {D_oh:.1e} cm2/s")
print(f"Relative depletion per copper depletion: formaldehyde {s_form:.3f}, "
      f"hydroxide {s_oh:.3f}")
print(f"First order in all three: depth limit {phi_all / m:.2f} um")
print(f"Half order in copper only: depth limit {phi_half / m:.2f} um")
print(f"Boundary layer {layer:.0f} um: copper drop {100*layer_drop:.1f} %, "
      f"depth limit {L_layer:.2f} um")
print(f"After {1000*film:.0f} nm uniform film: depth limit from new surface {L_film:.2f} um")
print(f"Bath {T_bath:.0f} K; activation energies: k {E_k/1e3:.0f}, "
      f"D {E_D/1e3:.0f} kJ/mol")
print(f"Bath 10 K warmer: depth limit {L_warm:.2f} um")
print(f"Settling time L_max^2/D: {settle:.3f} s")
print(f"Film grown in settling time: {flat_rate_nm_min*settle/60:.3f} nm")
print(f"Shear {shear:.0f} 1/s: Peclet number at mouth {peclet:.2f} (no unit)")
print(f"Hydrogen inputs: D {D_h2:.1e} cm2/s, solubility {h2_sat:.2f} mmol/L, "
      f"surface tension {tension:.2f} N/m")
print(f"Hydrogen rise: via {h2_via:.2f}, boundary layer {h2_layer:.2f} mmol/L")
print(f"Hydrogen from saturated bath, via and boundary layer: {h2_total:.2f} mmol/L")
print(f"Hydrogen needed for via-spanning bubble: {h2_needed:.2f} mmol/L")
print("success")
```

It prints:

```
Via diameter: 2.0 um
Flat-surface rate: 10.0 nm/min
Copper concentration: 0.040 mol/L
Copper diffusivity: 5.0e-06 cm2/s
Copper molar mass: 63.546 g/mol
Copper density: 8.96 g/cm3
Flat-surface copper flux: 2.350e-09 mol/cm2/s
Rate constant k: 5.875e-05 cm/s
Radial parameter k a/D: 1.18e-03 (no unit)
Decay constant m: 0.04848 1/um
arccosh(10/9): 0.46715; parabolic sqrt(2/9): 0.47140
Prefactor of sqrt(D d/k): 0.23357 (no unit)
L_max, formula: 9.636 um
L_max, two-dimensional solution, uniform mouth: 9.624 um
Aspect ratio L_max/d: 4.82 (no unit)
Largest formula-2D depth difference, uniform mouth: 0.75 %
Mean sidewall/mouth rate: 0.9331; 2D 0.9328
d =  1.0 um: L_max   6.81 um, aspect  6.81, plating base   6.57 um
d =  2.0 um: L_max   9.64 um, aspect  4.82, plating base   9.15 um
d =  5.0 um: L_max  15.24 um, aspect  3.05, plating base  14.04 um
d = 10.0 um: L_max  21.55 um, aspect  2.15, plating base  19.20 um
Plating base: depth limit 9.150 um
Plating base at L_max: 2D rate ratio 0.8904
Access length/a at centre, half radius, rim: 0.999, 0.933, 0.636
Outer field as reference: depth limit at least 8.691 um
Formaldehyde: 0.10 mol/L, D 1.2e-05 cm2/s
Hydroxide: 0.03 mol/L, D 5.0e-05 cm2/s
Relative depletion per copper depletion: formaldehyde 0.333, hydroxide 0.533
First order in all three: depth limit 7.16 um
Half order in copper only: depth limit 13.28 um
Boundary layer 50 um: copper drop 5.9 %, depth limit 9.35 um
After 100 nm uniform film: depth limit from new surface 9.14 um
Bath 303 K; activation energies: k 50, D 20 kJ/mol
Bath 10 K warmer: depth limit 7.97 um
Settling time L_max^2/D: 0.186 s
Film grown in settling time: 0.031 nm
Shear 40 1/s: Peclet number at mouth 0.32 (no unit)
Hydrogen inputs: D 5.0e-05 cm2/s, solubility 0.80 mmol/L, surface tension 0.07 N/m
Hydrogen rise: via 0.40, boundary layer 0.24 mmol/L
Hydrogen from saturated bath, via and boundary layer: 1.44 mmol/L
Hydrogen needed for via-spanning bubble: 1.91 mmol/L
success
```
